\section*{Why Flerovium Is Quasi Closed-Shell: Spin-Orbit Splitting against Bond Energy}

\section{One electron in the 7p shell}

\textbf{Q.} Flerovium has two electrons in a 7p shell that could hold six. How can anyone call that closed?

\textbf{A.} Because spin-orbit coupling divides the shell into two subshells, and two electrons are just enough to fill the lower one. Write the coupling as $\zeta\,\mathbf l\cdot\mathbf s$ for each electron, with $\zeta>0$ and angular momenta in units of $\hbar$. Squaring $\mathbf j=\mathbf l+\mathbf s$ gives
\begin{equation}
\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-l(l+1)-s(s+1)\right].
\end{equation}
For $l=1$, $s=\tfrac12$ the last two terms are $2$ and $\tfrac34$. Hence
\begin{align}
j=\tfrac12:&\quad \tfrac12\left(\tfrac34-\tfrac{11}{4}\right)\zeta=-\zeta,\\
j=\tfrac32:&\quad \tfrac12\left(\tfrac{15}{4}-\tfrac{11}{4}\right)\zeta=+\tfrac12\zeta .
\end{align}
The p$_{1/2}$ level holds $2j+1=2$ electrons, the p$_{3/2}$ level holds four, and the gap is
\begin{equation}
\Delta=\tfrac32\zeta .
\label{gap}
\end{equation}
If the electrons did not repel each other, the ground state would be the filled subshell (p$_{1/2})^2$ for any positive $\zeta$. The repulsion spoils this, so the question is how large $\zeta$ is compared with the repulsion.

\section{What the repulsion wants}

\textbf{Q.} For a light atom I would write $^3P_0$ for this ground state. Where does that come from?

\textbf{A.} From the part of the repulsion that depends on the shape of the orbitals. I keep one configuration, p$^2$, and give all p orbitals the same radial function. In the multipole expansion of $1/r_{12}$, the monopole term shifts all p$^2$ states equally and is dropped. The odd terms vanish by parity, and the terms above the quadrupole vanish because a product $n_in_j$ of two p orbitals contains only $l=0$ and $l=2$. The quadrupole term is the Slater integral $F^2$ times $P_2(\mathbf n\cdot\mathbf n')$, where $\mathbf n$ and $\mathbf n'$ are the directions of the two electrons. Since $\sum_{ab}(n_an_b-\tfrac13\delta_{ab})(n'_an'_b-\tfrac13\delta_{ab})=(\mathbf n\cdot\mathbf n')^2-\tfrac13$,
\begin{equation}
P_2=\tfrac32\sum_{ab}\left(n_an_b-\tfrac13\delta_{ab}\right)\left(n'_an'_b-\tfrac13\delta_{ab}\right).
\end{equation}
The real orbitals are $p_i=\sqrt{3/4\pi}\,n_i$. With the spherical average $\langle n_in_jn_an_b\rangle=(\delta_{ij}\delta_{ab}+\delta_{ia}\delta_{jb}+\delta_{ib}\delta_{ja})/15$, the matrix element of one factor is
\begin{equation}
q^{ij}_{ab}=\tfrac15\left(\delta_{ia}\delta_{jb}+\delta_{ib}\delta_{ja}-\tfrac23\delta_{ij}\delta_{ab}\right).
\end{equation}
In the product of two such factors, summed over $a,b$, the first two terms give $2(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})$. The terms in $\delta_{ij}\delta_{kl}$ give $-\tfrac83+\tfrac43=-\tfrac43$. Multiplying by $\tfrac32F^2/25$ and defining $F_2=F^2/25$,
\begin{equation}
(ij|kl)=F_2\left[3\delta_{ik}\delta_{jl}+3\delta_{il}\delta_{jk}-2\delta_{ij}\delta_{kl}\right].
\end{equation}
Here $i,j$ belong to electron 1 and $k,l$ to electron 2. Let $\psi_{jl}$ be the orbital part of a two-electron state. The repulsion turns it into
\begin{equation}
\sum_{jl}(ij|kl)\psi_{jl}=F_2\left[3\delta_{ik}\,\mathrm{tr}\,\psi+3\psi_{ki}-2\psi_{ik}\right].
\end{equation}
An antisymmetric $\psi$ gives $-3-2=-5$. A symmetric traceless one gives $3-2=1$, and $\psi_{ik}=\delta_{ik}$ gives $9+3-2=10$. These are the terms
\begin{equation}
E(^3P)=-5F_2,\qquad E(^1D)=F_2,\qquad E(^1S)=10F_2 .
\end{equation}
The antisymmetric orbital part requires a symmetric spin part, so $^3P$ is the triplet. The repulsion favours it, and weak spin-orbit coupling then selects $J=0$ within it.

\section{From the triplet to the filled subshell}

\textbf{Q.} So a triplet at one end and a filled subshell at the other. Is there a level crossing between them?

\textbf{A.} No, because both ends have $J=0$ and belong to the same two-by-two problem. I use the basis (p$_{1/2})^2$, (p$_{3/2})^2$, whose spin-orbit energies are $-2\zeta$ and $2\cdot\tfrac12\zeta=\zeta$.

To place the repulsion in this basis I need its overlap with $^1S_0$. The coupling is linear in each electron's spin vector, and a spin vector has no expectation value in a singlet. If $^1S_0$ contains (p$_{1/2})^2$ with weight $a$, then $-2\zeta a+\zeta(1-a)=0$, so $a=\tfrac13$. With a suitable choice of signs,
\begin{align}
|(\tfrac12)^2\rangle&=\sqrt{\tfrac23}\,|^3P_0\rangle+\sqrt{\tfrac13}\,|^1S_0\rangle,\\
|(\tfrac32)^2\rangle&=-\sqrt{\tfrac13}\,|^3P_0\rangle+\sqrt{\tfrac23}\,|^1S_0\rangle .
\end{align}
The repulsion has diagonal elements $\tfrac23(-5)+\tfrac13(10)=0$ and $\tfrac13(-5)+\tfrac23(10)=5$, and off-diagonal element $\tfrac{\sqrt2}{3}(5+10)=5\sqrt2$, all in units of $F_2$. Thus
\begin{equation}
H_{J=0}=\begin{pmatrix}-2\zeta&5\sqrt2F_2\\5\sqrt2F_2&\zeta+5F_2\end{pmatrix}.
\label{h0}
\end{equation}
The zero in the first element has a reason: the quadrupole factor is a rank-2 operator, and two $j=\tfrac12$ states couple only to rank 0 or 1, so it has no matrix elements within p$_{1/2}$ and both the direct and the exchange $F_2$ terms vanish. A vanishing total quadrupole moment would not be enough: (p$_{3/2})^2$ with $J=0$ has none either, yet its element is $5F_2$.

The diagonal elements differ by $3\zeta+5F_2$. The square root in the eigenvalues is therefore
\begin{equation}
S=\sqrt{(3\zeta+5F_2)^2+4\cdot50F_2^2}=\sqrt{9\zeta^2+30\zeta F_2+225F_2^2},
\end{equation}
and the lower eigenvalue is
\begin{equation}
E_0=\tfrac12\left(5F_2-\zeta-S\right).
\label{e0}
\end{equation}
The weight $w$ of (p$_{1/2})^2$ in this state is the derivative of $E_0$ with respect to the first diagonal element, by the Hellmann--Feynman theorem:
\begin{equation}
w=\frac12\left(1+\frac{3\zeta+5F_2}{S}\right).
\label{weight}
\end{equation}
At $\zeta\to0$ it is $\tfrac12(1+\tfrac5{15})=\tfrac23$, the pure $^3P_0$ value. For $\zeta\gg F_2$, expanding $S$ in $200F_2^2/(3\zeta+5F_2)^2$ gives
\begin{equation}
1-w\simeq\frac{50F_2^2}{(3\zeta+5F_2)^2}\;\to\;\frac{50F_2^2}{9\zeta^2}.
\end{equation}

\textbf{Q.} You have compared only states with $J=0$. Could another $J$ come lower?

\textbf{A.} It cannot in this model. The p$^2$ configuration has one $J=1$ level, $^3P_1$. In the $jj$ picture it has one electron in each subshell, so its spin-orbit energy is $-\zeta+\tfrac12\zeta$, and
\begin{align}
E_1&=-5F_2-\tfrac12\zeta,\\
E_1-E_0&=\tfrac12\left(S-15F_2\right)>0\quad\text{for }\zeta>0 .
\label{exc}
\end{align}
The inequality holds because $S^2-225F_2^2=9\zeta^2+30\zeta F_2$.

For $J=2$ the spin-orbit eigenvalues are $-\tfrac12\zeta$ and $\zeta$, from one or two electrons in p$_{3/2}$. Their sum is $\tfrac12\zeta$ and their product $-\tfrac12\zeta^2$. The singlet $^1D_2$ has zero diagonal element, so $^3P_2$ has $\tfrac12\zeta$ and the squared coupling is $\tfrac12\zeta^2$. Subtracting $E_1$ from the full matrix leaves
\begin{equation}
H_{J=2}-E_1=\begin{pmatrix}\zeta&\zeta/\sqrt2\\\zeta/\sqrt2&6F_2+\tfrac12\zeta\end{pmatrix}.
\end{equation}
Its diagonal elements and its determinant, $6F_2\zeta$, are positive, so both $J=2$ levels lie above $E_1$. The upper $J=0$ level lies above it by $\tfrac12(S+15F_2)$. The first excited level therefore has $J=1$ for every $\zeta>0$. The path looks like this:

\begin{center}
\begin{tabular}{rrr}
$\zeta/F_2$ & $(E_1-E_0)/F_2$ & $w$\\
0 & 0.00 & 0.667\\
1 & 0.62 & 0.746\\
3 & 2.45 & 0.852\\
10 & 11.38 & 0.964\\
30 & 40.52 & 0.995
\end{tabular}
\end{center}

\textbf{Q.} Which of these columns tells me that the shell is closed? I would have looked for a spherical charge cloud.

\textbf{A.} A spherical cloud does not discriminate: every $J=0$ state has one, including $^3P_0$ at small $\zeta$. Two other properties do. The state should be nearly a single filled subshell, so $w$ should be near 1, and it should cost a sizeable energy to excite. For large $\zeta$, $S\simeq3\zeta+5F_2$, and the excitation energy approaches $\Delta-5F_2$. Both properties develop smoothly, so ``closed'' is a matter of degree.

\section{The numbers for flerovium}

\textbf{Q.} Where is flerovium on this path?

\textbf{A.} That needs a relativistic calculation of the atom. I used four-component Kohn--Sham theory with a spherical density, the local density approximation with VWN correlation, and a nucleus modelled as a uniform sphere of radius 7.93~fm (a radius of 7.5~fm moves the 7p levels by at most 0.002~eV and the 7s level by about 0.02~eV). The Breit interaction, QED and relativistic corrections to the functional are left out; the relativistic correction to local exchange alone would lower the 7p gap found below by about 0.06~eV and raise the 7s level by about 0.10~eV. In atomic units, with the rest energy subtracted, the radial equations are
\begin{align}
VP+c\left(-\frac{dQ}{dr}+\frac{\kappa}{r}Q\right)&=\varepsilon P,\label{large}\\
c\left(\frac{dP}{dr}+\frac{\kappa}{r}P\right)+(V-2c^2)Q&=\varepsilon Q,
\end{align}
with $\kappa=1$ for p$_{1/2}$ and $\kappa=-2$ for p$_{3/2}$. The results for the outer orbitals are:

\begin{center}
\begin{tabular}{lrr}
 & energy (eV) & mean radius (bohr)\\
7p$_{1/2}$ & $-5.18$ & 2.80\\
7p$_{3/2}$ & $-1.57$ & 4.24
\end{tabular}
\end{center}

The gap is $\Delta=-1.57+5.18=3.61$~eV, so $\zeta=\tfrac23\Delta=2.41$~eV. The Slater parameter from the 7p$_{1/2}$--7p$_{3/2}$ exchange integral is $F_2=0.113$~eV. The ratio $\zeta/F_2$ is about 21, well towards the filled-subshell end.

Inserting these values,
\begin{align}
S&=\sqrt{9\zeta^2+30\zeta F_2+225F_2^2}\simeq7.94~\text{eV},\\
w&\simeq\tfrac12\left(1+\frac{7.22+0.56}{7.94}\right)\simeq0.99,\\
E_1-E_0&\simeq\tfrac12(7.94-1.69)\simeq3.1~\text{eV}.
\end{align}
On average $2(1-w)\simeq0.02$ electrons are in 7p$_{3/2}$. The value 3.1~eV belongs to the p$^2$ model; levels of other configurations are not in it.

\textbf{Q.} Your two orbitals have very different radii, yet the model gives them one radial function. Does that matter?

\textbf{A.} For the weight, the partial check I can make shows almost no change. With different radial functions, the coupling in \eqref{h0} contains the exchange integral, and the term $5F_2$ in the second diagonal element contains the direct 7p$_{3/2}$ integral. The latter gives $0.121$~eV in place of $0.113$~eV. The weight remains 0.99. This check does not include the change in monopole repulsion between the two subshells, which also shifts the diagonal elements. An estimate that includes it, along with orbital relaxation, is to move both electrons to 7p$_{3/2}$ and recompute the total energy. This costs 8.00~eV, against $2\Delta=7.22$~eV, and with half of it taken as the gap the weight is still 0.99.

The gap has its own uncertainty. An orbital-energy difference is not by itself an excitation energy. Moving one electron from 7p$_{1/2}$ to 7p$_{3/2}$ and recomputing the total energy costs 3.80~eV, and a calculation with half an electron moved gives an orbital gap of 3.80~eV. I keep 3.61~eV as the one-electron splitting in the ground-state potential, and treat the difference of about 0.2~eV as a measure of this choice, not as the full error of the functional. With $\Delta=3.80$~eV the model gives $E_1-E_0\simeq3.3$~eV and $w$ stays at 0.99.

\textbf{Q.} How do you know that relativity causes the gap, and not simply the large nuclear charge?

\textbf{A.} Let $c$ grow in the radial equations. The second one gives $Q\simeq(dP/dr+\kappa P/r)/(2c)$. Put this into \eqref{large}: the terms in $dP/dr$ cancel, and the derivative of $1/r$ supplies one further term in $\kappa$, leaving
\begin{equation}
-\frac12\frac{d^2P}{dr^2}+\frac{\kappa(\kappa+1)}{2r^2}P+VP=\varepsilon P .
\end{equation}
Both $\kappa=1$ and $\kappa=-2$ have $\kappa(\kappa+1)=2$, so the two p levels coincide at any nuclear charge. In the same atom with $c$ raised a hundredfold, the computed gap falls from 3.61~eV to 0.0002~eV. The 7p level then lies at $-3.74$~eV with mean radius 3.66~bohr. Relativity thus pulls 7p$_{1/2}$ down and inward and pushes 7p$_{3/2}$ up and outward.

\section{The gap against a chemical bond}

\textbf{Q.} Ordinary covalent bonds are worth very roughly 2 to 4~eV. Your gap lies inside that range. Does flerovium bond or not?

\textbf{A.} The gap alone cannot decide, because a bond need not promote a whole electron to 7p$_{3/2}$. Consider a real p orbital pointing at a ligand. Its mean $\mathbf l$ is zero, so its mean spin-orbit energy is zero. If $b$ is its p$_{1/2}$ weight, $-\zeta b+\tfrac12\zeta(1-b)=0$ gives $b=\tfrac13$. It is one third p$_{1/2}$ and two thirds p$_{3/2}$, and using it costs $\zeta=\tfrac23\Delta$ relative to p$_{1/2}$.

For the whole molecule this becomes a bound. Let $D(\zeta)$ be the energy needed to separate it into the p$^2$ atom and its ligands. Assume that spin-orbit coupling acts only on the p shell, with the same $\zeta$ in atom and molecule, and that the molecule without it is a singlet. In that singlet the mean spin-orbit energy is zero, as it was for $^1S_0$. Used as a trial state for the full problem, it gives $E_{\rm mol}(\zeta)\le E_{\rm mol}(0)$. The free atom is lowered by
\begin{equation}
A=E_0(0)-E_0(\zeta)=-5F_2-E_0(\zeta),
\end{equation}
while the separated ligands do not change. Therefore
\begin{align}
D(\zeta)&=E_0(\zeta)+E_{\rm lig}-E_{\rm mol}(\zeta)\nonumber\\
&\ge E_0(0)-A+E_{\rm lig}-E_{\rm mol}(0)=D(0)-A .
\label{bound}
\end{align}
For large $\zeta$, $E_0\simeq-2\zeta$ and $A\simeq2\zeta-5F_2=\tfrac43\Delta-5F_2$. For flerovium \eqref{e0} gives $E_0=-4.89$~eV, so
\begin{equation}
A\simeq-0.56+4.89=4.33~\text{eV}.
\end{equation}
Shared between two bonds, the loss is at most about 2.2~eV per bond on average for $\Delta=3.61$~eV (about 2.3~eV if $\Delta=3.80$~eV is used instead). Within these assumptions, a molecule whose two bonds would average more than this without spin-orbit coupling stays bound against separation into the atom and the two free ligands. The bound says nothing about losing one ligand, or about the ligands pairing with each other.

\textbf{Q.} That is the worst case. What is the actual loss?

\textbf{A.} It depends on how much spin-orbit energy the bonded atom manages to keep, so I need a model of the bonds. Take two ligands at a right angle, each with one orbital and one electron. Let $p_x$ hop to ligand $a$ and $p_y$ to ligand $b$ with amplitude $t$. To the repulsion and spin-orbit terms of the p shell add
\begin{align}
H_{\rm bond}={}&-t\sum_\sigma\left(p_{x\sigma}^\dagger a_\sigma+p_{y\sigma}^\dagger b_\sigma+\text{h.c.}\right)\nonumber\\
&+\tfrac U2\left[(N_p-2)^2+(N_a-1)^2+(N_b-1)^2\right],
\end{align}
where each $N$ counts electrons and $U=6$~eV is a round value for the cost of moving charge. I choose $t$ so that the two bonds have a given average strength at $\zeta=0$, switch on the flerovium value of $\zeta$ at fixed $t$, and diagonalize the four-electron problem in full. Energies are in eV per bond:

\begin{center}
\begin{tabular}{rrrr}
without coupling & $t$ & with coupling & lower bound\\
2.0 & 2.05 & 0.85 & $-0.16$\\
3.0 & 2.64 & 1.60 & 0.84\\
4.0 & 3.21 & 2.46 & 1.84
\end{tabular}
\end{center}

The bonds keep 42, 53 and 61 per cent of their strength. These fractions hold for the one value of $U$ used. That some binding remains is built into the model: the separated atom and ligands have zero mean hopping energy, so, used as a trial state, they give $D\ge0$ for any $t$ and $\zeta$. For $t\ne0$ the hopping turns this state partly into others, so it is not an eigenstate and $D>0$. The model measures the weakening but cannot show a bond being destroyed. For the weakest case the bound \eqref{bound} is negative and says nothing useful.

\textbf{Q.} The stronger bond keeps a larger fraction. Does it also lose less energy?

\textbf{A.} It loses more: 1.15, 1.40 and 1.54~eV per bond. The total loss is $A$ minus the lowering of the molecule by spin-orbit coupling. For the 3~eV bonds that lowering is $4.33-2\times1.40=1.53$~eV. For the weaker and stronger pairs it is 2.03 and, from unrounded values, 1.24~eV. In this series, stronger hopping leaves the molecule less spin-orbit energy, so the loss moves towards its upper limit. The fraction kept still rises because the bond strength grows faster than the loss.

\section{How far the word ``quasi'' goes}

\textbf{Q.} Then should I expect it to behave like a noble gas?

\textbf{A.} These results do not establish that. The free atom is 99 per cent a filled subshell in the p$^2$ model, which justifies ``closed-shell''. Its gap is comparable with a bond energy and does not greatly exceed it, which is why ``quasi'' must stay. A strong partner can pay for the p$_{3/2}$ admixture; a weak one gains much less from trying.

\textbf{Q.} What would make you distrust the bond energies for a real compound?

\textbf{A.} The model leaves out the overlap repulsion between filled shells, dispersion, the participation of 7s and 6d electrons, and any change of $\zeta$ or $F_2$ on bonding. The computed 7s level lies at $-13.42$~eV, about 8~eV below 7p$_{1/2}$. That makes an inert 7s pair a reasonable starting point but does not prove it. The larger radius of 7p$_{3/2}$ also means that the two subshells would overlap differently with a ligand, whereas the model gives them the same $t$. The table therefore shows the mechanism, and the size of the weakening within this model only; a particular molecule needs its own relativistic calculation. The numerical check tests the p$^2$ formulas against direct diagonalization and the bound \eqref{bound} in this bond model.

\section*{Calculated quantities}
\begin{verbatim}
p^2 model, energies in units of F2
zeta/F2=  0: E0=   -5.000, E1-E0=   0.000, weight (p1/2)^2=0.6667
zeta/F2=  1: E0=   -6.124, E1-E0=   0.624, weight (p1/2)^2=0.7462
zeta/F2=  3: E0=   -8.950, E1-E0=   2.450, weight (p1/2)^2=0.8518
zeta/F2= 10: E0=  -21.375, E1-E0=  11.375, weight (p1/2)^2=0.9636
zeta/F2= 30: E0=  -60.523, E1-E0=  40.523, weight (p1/2)^2=0.9946
zeta/F2=100: E0= -200.164, E1-E0= 145.164, weight (p1/2)^2=0.9995
Flerovium atom, Dirac-LDA (VWN correlation)
nuclear charge Z = 114, mass number = 289
nuclear sphere radius = 7.93 fm
7s1/2 orbital energy = -13.42 eV
7p1/2 orbital energy = -5.18 eV
7p3/2 orbital energy = -1.57 eV
7p1/2 mean radius = 2.80 bohr
7p3/2 mean radius = 4.24 bohr
orbital gap, ground potential = 3.61 eV
orbital gap, transition state = 3.795 eV
total-energy difference of configurations = 3.798 eV
orbital gap, light speed x100 = 0.00020 eV
7p energy, light speed x100 = -3.74 eV
7p mean radius, light speed x100 = 3.66 bohr
zeta = 2.406 eV
F2 from 7p1/2-7p3/2 exchange integral = 0.1127 eV
F2 from 7p3/2 direct integral = 0.1209 eV
zeta/F2 = 21.3
weight of (7p1/2)^2 = 0.9898
same weight with separate integrals = 0.9899
mean number of 7p3/2 electrons = 0.0203
J=0 ground energy E0 = -4.892 eV
first excitation E1-E0 = 3.13 eV
atomic stabilization A = 4.33 eV
A per bond for two bonds = 2.16 eV
Two-ligand model, U = 6.0 eV, energies per bond in eV
without spin-orbit 2.0: hopping 2.050, with spin-orbit 0.85, lower bound -0.16, kept 42 %
without spin-orbit 3.0: hopping 2.643, with spin-orbit 1.60, lower bound 0.84, kept 53 %
without spin-orbit 4.0: hopping 3.206, with spin-orbit 2.46, lower bound 1.84, kept 61 %
\end{verbatim}
